# The optimized effective potential equation for exact exchange: verification in Python

```python
"""OEP equation chi v_x = Lambda for Be and Li+ (s shells, true Coulomb, radial grid).
Tested against finite differences: dEx/dphi* = K phi, dphi/dv = G phi, chi, Lambda.
v_x is tested against dEx/dn (density inversion), orbital shifts, stationarity of
E[v], the exchange virial relation, the -e^2/r tail and v_x = -v_H/2 for Li+.
Internal units: a0 = hbar^2/(m e^2), Eh = e^2/a0.
Values involving the lowest empty s orbital belong to the atom enclosed at r = R.
The smallest nonzero chi eigenvalue belongs to the grid, not to the atom, and the
tabulated v_x of Be carries grid errors of several meV."""
import numpy as np
from scipy import constants as sc
from scipy.special import roots_jacobi, eval_legendre
from scipy.linalg import eigh
from scipy.interpolate import BarycentricInterpolator

e_esu, hbar, m_e = sc.e*sc.c*10, sc.hbar*1e7, sc.m_e*1e3      # cgs-Gaussian
A0 = hbar**2/(m_e*e_esu**2)*1e8                               # angstrom
EH = m_e*e_esu**4/hbar**2*1e-7/sc.e                           # eV
assert abs(A0/(sc.physical_constants['Bohr radius'][0]*1e10) - 1) < 1e-7
print(f"a0 = {A0:.6f} A, Eh = {EH:.5f} eV, e^2 = {A0*EH:.5f} eV A")

class Atom:
    """Mapped Gauss-Lobatto grid; c[k] = u(r_k) sqrt(W_k), u(0) = u(R) = 0."""
    def __init__(s, Z, nocc, N, L, R):
        x = np.r_[-1, roots_jacobi(N-1, 1, 1)[0], 1]
        P = eval_legendre(N, x); wx = 2/(N*(N+1)*P**2)
        D = np.outer(P, 1/P)/(x[:, None] - x[None, :] + np.eye(N+1))
        np.fill_diagonal(D, 0); np.fill_diagonal(D, -D.sum(1))
        al = 2*L/R; r = L*(1+x)/(1-x+al); rp = L*(2+al)/(1-x+al)**2
        s.x, s.r, s.wx, s.W = x[1:-1], r[1:-1], wx[1:-1], (wx*rp)[1:-1]
        s.L, s.al, s.Dx, s.no = L, al, D[1:-1, 1:-1], nocc
        Di = D[:, 1:-1]; sq = np.sqrt(s.W)
        s.T = 0.5*(Di.T*(wx/rp))@Di/np.outer(sq, sq); s.T = (s.T + s.T.T)/2
        # kernel 1/r_> from the radial Poisson equation
        s.w = np.linalg.inv(s.T)/(2*np.outer(s.r*sq, s.r*sq)) + 1/R
        s.w = (s.w + s.w.T)/2
        s.vext = -Z/s.r
    def orbitals(s, v): return eigh(s.T + np.diag(v))
    def dm(s, v):
        c = s.orbitals(v)[1][:, :s.no]; return c@c.T
    def q(s, v): return 2*np.diag(s.dm(v))
    def Ex(s, D): return -np.sum(np.abs(D)**2*s.w)            # both spins
    def E(s, D):
        q = 2*np.diag(D)
        return 2*np.sum(D*s.T) + q@s.vext + 0.5*q@s.w@q + s.Ex(D)
    def chi_lam(s, v):                                        # derived formulas
        e, c = s.orbitals(v); o = s.no; K = -(c[:, :o]@c[:, :o].T)*s.w
        chi, lam = 0, 0
        for i in range(o):
            G = (c[:, o:]/(e[i] - e[o:]))@c[:, o:].T
            chi = chi + 4*np.outer(c[:, i], c[:, i])*G
            lam = lam + 4*c[:, i]*(G@(K@c[:, i]))
        return chi, lam, e, c, K
    def solve(s, chi, rhs, q):         # chi f = rhs, scaled, null vector projected
        y = np.sqrt(q); A = chi/np.outer(y, y) - np.outer(y, y)/q.sum()
        return np.linalg.solve(A, rhs/y)/y
    def vx(s, v):
        chi, lam, e, c, K = s.chi_lam(v); h = c[:, s.no-1]
        f = s.solve(chi, lam, 2*np.sum(c[:, :s.no]**2, 1))
        return f + h@K@h - h@(f*h)                            # HOMO condition
    def hf(s):
        D = s.dm(s.vext)
        for _ in range(600):
            e, c = eigh(s.T + np.diag(s.vext + s.w@(2*np.diag(D))) - D*s.w)
            Dn = c[:, :s.no]@c[:, :s.no].T
            if abs(Dn - D).max() < 1e-9: return Dn, e
            D = D + 0.4*(Dn - D)
        raise AssertionError("HF not converged")
    def oep(s, v):
        for _ in range(600):
            q = s.q(v); dv = s.vext + s.w@q + s.vx(v) - v
            if abs(dv*np.sqrt(q)).max() < 1e-8: return v
            v = v + 0.4*dv
        raise AssertionError("OEP not converged")
    def at(s, f, r):
        return float(BarycentricInterpolator(s.x, f)((r*(1+s.al)-s.L)/(r+s.L)))

be = Atom(4, 2, 50, 1.5, 16.0); r = be.r; n = len(r)
print(f"Be grid: Z=4, {n} points, L=1.5 a0, R=16 a0 = {16*A0:.4f} A")
# grid checks: hydrogenic levels, 5Z/8, HF against analytic s-Gaussian integrals
eh, ch = be.orbitals(be.vext)
assert abs(eh[0] + 8) < 1e-7 and abs(eh[1] + 2) < 1e-7
assert abs(ch[:, 0]**2@be.w@ch[:, 0]**2 - 2.5) < 1e-7
Dhf, ehf = be.hf(); Ehf = be.E(Dhf)
a = 0.02*2.0**np.arange(26); p = a[:, None] + a; nn = np.outer(a, a)**.75*(2/np.pi)**1.5
S = nn*(np.pi/p)**1.5; hc = 3*np.outer(a, a)/p*S - 4*nn*2*np.pi/p
p4, q4 = p[:, :, None, None], p[None, None]
eri = nn[:, :, None, None]*nn[None, None]*2*np.pi**2.5/(p4*q4*np.sqrt(p4 + q4))
def g2(D): return 2*np.einsum('ijkl,kl->ij', eri, D) - np.einsum('ikjl,kl->ij', eri, D)
cg = eigh(hc, S)[1][:, :2]; Dg = cg@cg.T
for _ in range(90):
    cg = eigh(hc + g2(Dg), S)[1][:, :2]; Dg = 0.5*Dg + 0.5*cg@cg.T
Dg = cg@cg.T; Eg = np.sum(Dg*(2*hc + g2(Dg)))
assert abs(Eg - Ehf) < 2e-5
print(f"Be E_HF grid = {Ehf:.6f} Eh, 26 s Gaussians = {Eg:.6f} Eh")

v0 = be.vext + 0.75*be.w@(2*np.diag(Dhf))                     # Fermi-Amaldi start
v = be.oep(v0); chi, lam, e, c, K = be.chi_lam(v)
D = be.dm(v); q = 2*np.diag(D); vx = be.vx(v); Eo, Ex = be.E(D), be.Ex(D)
e2p = eigh(be.T + np.diag(v + 1/r**2))[0][0]
assert e2p > e[1] + 1e-2 and Eo > Ehf + 1e-5 and be.E(be.dm(v0)) > Eo

# step 2 with complex orbitals: dEx = 2 spins * 2 Re <eta|K|phi>
rng = np.random.default_rng(1)
z, eta = (rng.normal(size=(2, n, 2)) + 1j*rng.normal(size=(2, n, 2)))/n**.5
Exz = lambda u: be.Ex(u@u.conj().T)
fd = (Exz(z + 1e-4*eta) - Exz(z - 1e-4*eta))/2e-4
an = 4*np.real(np.sum(eta.conj()*((-(z@z.conj().T)*be.w)@z)))
assert abs(fd - an) < 1e-6*(1 + abs(an))
# step 3, and Lambda with the full sum over p != i
def Gfull(i):
    m = np.arange(n) != i; return (c[:, m]/(e[i] - e[m]))@c[:, m].T
def aligned(u):
    b = be.orbitals(u)[1][:, :2]; return b*np.sign(np.sum(b*c[:, :2], 0))
dv = np.exp(-r); dc = (aligned(v + 1e-4*dv) - aligned(v - 1e-4*dv))/2e-4
err3 = max(abs(dc[:, i] - Gfull(i)@(dv*c[:, i])).max() for i in range(2))
assert err3 < 1e-6
assert abs(sum(4*c[:, i]*(Gfull(i)@K@c[:, i]) for i in range(2)) - lam).max() < 1e-10
# steps 4-6: chi and Lambda point by point
chi_fd, lam_fd, h = np.zeros((n, n)), np.zeros(n), 1e-3
for l in range(n):
    Dp, Dm = be.dm(v + h*np.eye(n)[l]), be.dm(v - h*np.eye(n)[l])
    chi_fd[:, l] = np.diag(Dp - Dm)/h
    lam_fd[l] = (be.Ex(Dp) - be.Ex(Dm))/(2*h)
e4, e6, e7 = abs(chi_fd-chi).max(), abs(lam_fd-lam).max(), abs(chi_fd@vx-lam_fd).max()
assert e4 < 1e-6 and e6 < 1e-6 and e7 < 1e-5
ev = np.linalg.eigvalsh(chi/np.sqrt(np.outer(q, q)))
assert abs(ev[-1]) < 1e-10 and ev[-2] < -1e-8
assert abs(chi.sum(1)).max() < 1e-10 and abs(lam.sum()) < 1e-10
print(f"max errors vs finite differences (Eh, a0 units): dphi/dv {err3:.1e},")
print(f"  chi {e4:.1e} (max {abs(chi).max():.3f}), Lambda {e6:.1e} (max {abs(lam).max():.3f})")
print(f"  chi_fd v_x - Lambda_fd {e7:.1e}")
print(f"scaled chi eigenvalues (1/Eh): {ev[-1]:.1e}, next {ev[-2]:.2e}, lowest {ev[0]:.3f}")

# definition of v_x: invert q +- eps dq; chi only drives Newton, the residual decides
vS = 2*np.sum(c[:, :2]*(K@c[:, :2]), 1)/q                     # Slater potential
def invert(target):
    u = v.copy()
    for _ in range(10): u = u + be.solve(chi, target - be.q(u), q)
    assert abs((target - be.q(u))/np.sqrt(q)).max() < 1e-9
    return be.Ex(be.dm(u))
miss = 0
print("dn = n (g - <g>), r in a0, eps = 1e-3; dEx/deps in eV:")
for name, g in [("exp(-r^2)", np.exp(-r**2)), ("1/(1+r^2)", 1/(1+r**2)),
                ("r^2 exp(-r)", r**2*np.exp(-r))]:
    dq = q*(g - q@g/4); d = (invert(q + 1e-3*dq) - invert(q - 1e-3*dq))/2e-3
    assert abs(d - vx@dq) < 1e-5
    miss = max(miss, abs(d - vS@dq))
    print(f"  g={name}: inversion {d*EH:.4f}, OEP {vx@dq*EH:.4f}, Slater {vS@dq*EH:.4f}")
assert miss > 1e-3
# step 8: orbital shifts from a bordered linear solve
tot, H = 0, be.T + np.diag(v)
for i in range(2):
    ci = c[:, i]; src = vx*ci - K@ci; src = src - ci*(ci@src)
    M = np.block([[H - e[i]*np.eye(n), ci[:, None]], [ci[None, :], np.zeros((1, 1))]])
    psi = np.linalg.solve(M, np.r_[-src, 0])[:n]; tot = tot + ci*psi
    assert np.linalg.norm(psi) > 1e-4
    print(f"norm of orbital shift psi_{i+1}s = {np.linalg.norm(psi):.5f}")
assert abs(tot/np.sqrt(q)).max() < 1e-8
# step 9: E[v] is stationary and a minimum
for g in (np.exp(-r), 1/(1+r**2), r*np.exp(-r)):
    assert abs(be.E(be.dm(v + 1e-3*g)) - be.E(be.dm(v - 1e-3*g)))/2e-3 < 1e-6
    assert min(be.E(be.dm(v + .02*g)), be.E(be.dm(v - .02*g))) > Eo
# steps 10, 11: tail and virial relations
tail = 9*be.at(vx, 9.0); vir = np.sum(be.wx*vx*(be.Dx@(r*q/be.W))); Ts = 2*np.sum(D*be.T)
assert abs(tail + 1) < 2e-3 and abs(vir - Ex) < 1e-4 and abs(Ts + Eo) < 1e-4
print(f"Be E_OEP = {Eo:.6f} Eh = {Eo*EH:.4f} eV; E_HF = {Ehf*EH:.4f} eV")
print(f"E_OEP - E_HF = {(Eo-Ehf)*EH*1e3:.2f} meV = {(Eo-Ehf)*1e3:.4f} mEh")
print(f"E(Fermi-Amaldi start) - E_OEP = {(be.E(be.dm(v0))-Eo)*EH*1e3:.1f} meV")
print(f"T_s = {Ts*EH:.4f} eV, E_H = {0.5*q@be.w@q*EH:.4f} eV")
print(f"E_x = {Ex*EH:.4f} eV, virial integral {vir*EH:.4f} eV, HF E_x {be.Ex(Dhf)*EH:.4f} eV")
print(f"OEP eps 1s {e[0]*EH:.3f}, 2s {e[1]*EH:.4f}, 2p {e2p*EH:.4f}, 3s {e[2]*EH:.4f} eV")
print(f"KS gap 2s-2p = {(e2p-e[1])*EH:.4f} eV")
print(f"HF  eps 1s {ehf[0]*EH:.3f}, 2s {ehf[1]*EH:.4f} eV")
for lab, i, j in [("1s,1s", 0, 0), ("2s,2s", 1, 1), ("3s,1s", 2, 0), ("3s,2s", 2, 1)]:
    mv, mk = c[:, i]@(vx*c[:, j]), c[:, i]@K@c[:, j]; sg = -np.sign(mv)  # sign: mv < 0
    print(f"<{lab}>: v_x {sg*mv*EH:.4f} eV, K {sg*mk*EH:.4f} eV")
print(f"r v_x/e^2 at r = 9 a0 = {9*A0:.3f} A: {tail:.5f}")
print("r(A)   v_x(eV)  v_Slater(eV)  -e^2/r(eV)  4pi r^2 n(1/A)  4pi r^2 Lambda(1/A)")
for ra in (0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8, 1.0, 1.5, 2.0, 3.0, 4.0):
    b = ra/A0
    print(f"{ra:4.2f} {be.at(vx, b)*EH:9.3f} {be.at(vS, b)*EH:10.3f} {-EH/b:12.3f}"
          f" {be.at(q/be.W, b)/A0:12.4f} {be.at(lam/be.W, b)/A0:14.4f}")

# two electrons: Li+
li = Atom(3, 1, 40, 0.8, 6.0); Dl, el = li.hf()
vl = li.oep(li.vext + 0.3*li.w@(2*np.diag(Dl))); ql = li.q(vl)
dev = abs(li.vx(vl) + 0.5*li.w@ql).max(); El = li.E(li.dm(vl))
assert dev < 1e-5 and abs(El - li.E(Dl)) < 1e-8
print(f"Li+ grid: Z=3, {len(li.r)} points, L=0.8 a0, R=6 a0 = {6*A0:.4f} A")
print(f"Li+ max|v_x + v_H/2| = {dev*EH:.1e} eV")
print(f"Li+ E_OEP = {El*EH:.4f} eV, E_HF = {li.E(Dl)*EH:.4f} eV ({El:.6f} Eh)")
print(f"Li+ E_x = {li.Ex(Dl)*EH:.4f} eV, eps 1s = {li.orbitals(vl)[0][0]*EH:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
a0 = 0.529177 A, Eh = 27.21139 eV, e^2 = 14.39965 eV A
Be grid: Z=4, 49 points, L=1.5 a0, R=16 a0 = 8.4668 A
Be E_HF grid = -14.573023 Eh, 26 s Gaussians = -14.573023 Eh
max errors vs finite differences (Eh, a0 units): dphi/dv 1.4e-10,
  chi 1.1e-07 (max 0.113), Lambda 6.5e-08 (max 0.089)
  chi_fd v_x - Lambda_fd 1.1e-07
scaled chi eigenvalues (1/Eh): 1.4e-16, next -1.16e-05, lowest -9.083
dn = n (g - <g>), r in a0, eps = 1e-3; dEx/deps in eV:
  g=exp(-r^2): inversion -35.2739, OEP -35.2739, Slater -47.9480
  g=1/(1+r^2): inversion -30.3714, OEP -30.3714, Slater -41.3034
  g=r^2 exp(-r): inversion 15.1284, OEP 15.1284, Slater 20.2997
norm of orbital shift psi_1s = 0.00669
norm of orbital shift psi_2s = 0.00630
Be E_OEP = -14.572433 Eh = -396.5361 eV; E_HF = -396.5522 eV
E_OEP - E_HF = 16.07 meV = 0.5906 mEh
E(Fermi-Amaldi start) - E_OEP = 1116.3 meV
T_s = 396.5361 eV, E_H = 194.7124 eV
E_x = -72.5394 eV, virial integral -72.5394 eV, HF E_x -72.5704 eV
OEP eps 1s -112.266, 2s -8.4145, 2p -4.8440, 3s -2.4673 eV
KS gap 2s-2p = 3.5705 eV
HF  eps 1s -128.782, 2s -8.4156 eV
<1s,1s>: v_x -45.9444 eV, K -62.4455 eV
<2s,2s>: v_x -10.0939 eV, K -10.0939 eV
<3s,1s>: v_x -2.0309 eV, K -2.2103 eV
<3s,2s>: v_x -1.5352 eV, K -1.5352 eV
r v_x/e^2 at r = 9 a0 = 4.763 A: -1.00037
r(A)   v_x(eV)  v_Slater(eV)  -e^2/r(eV)  4pi r^2 n(1/A)  4pi r^2 Lambda(1/A)
0.05   -78.937    -95.233     -287.993       3.5517         0.7203
0.10   -67.289    -83.541     -143.996       6.8362         1.1800
0.20   -45.215    -61.284      -71.998       6.5819         0.3866
0.30   -29.582    -45.530      -47.999       3.7090        -0.3598
0.40   -17.657    -33.821      -35.999       1.8000        -0.3576
0.50    -9.344    -23.069      -28.799       1.0331        -0.0252
0.60    -9.881    -15.555      -23.999       0.9113         0.3168
0.70   -11.722    -12.726      -20.571       1.0485         0.5580
0.80   -11.868    -11.799      -18.000       1.2383         0.6780
1.00   -10.991    -10.883      -14.400       1.4774         0.6286
1.50    -8.776     -8.773       -9.600       1.1631        -0.0347
2.00    -7.004     -7.003       -7.200       0.5862        -0.3414
3.00    -4.790     -4.789       -4.800       0.0884        -0.1668
4.00    -3.601     -3.599       -3.600       0.0096        -0.0321
Li+ grid: Z=3, 39 points, L=0.8 a0, R=6 a0 = 3.1751 A
Li+ max|v_x + v_H/2| = 1.8e-09 eV
Li+ E_OEP = -196.9129 eV, E_HF = -196.9129 eV (-7.236415 Eh)
Li+ E_x = -44.9447 eV, eps 1s = -75.9841 eV
ALL CHECKS PASSED
```
